**MOS trap conductance averaged over Gaussian surface-potential fluctuations**

The program studies $g=\langle G_p\rangle/(\omega qD)$ as a function of $u=\ln\omega\tau_0$, where $D$ is the trap density per area and eV, $\tau_0$ the capture time at the mean surface potential, and $\sigma$ the potential spread in units of $kT/q$. The averaged curve has area $\pi/2$, mean $u=1$ and variance $V=\sigma^2+1+\pi^2/4$. The program asserts the single-trap response against a time integration of the rate equation, and the averaged curve against explicit sums over trap energies and patches. It also asserts the cumulants and the transform, log-concavity and the falling peak on sampled cases, the small-$\sigma$ law, and the convergence order of the large-$V$ laws for height and width. The large-$V$ peak formula differs from the numerical peak by at most 1.35% on a scan from $\sigma=0$ to 6. For a 4H-SiC example with rough typical values and a 50 mV spread, the peak falls to 0.60 of its uniform height and widens from 1.46 to 2.61 decades. The output also sizes neglected effects: a trap density rising towards the band edge raises the averaged peak by 21%, and separate patch capacitances lower the peak frequency by a factor 0.60.

## Program and output

```python
"""
Conductance of a continuum of MOS interface traps, averaged over a Gaussian
spread of surface potential.
  u     = ln(omega*tau0), tau0 = capture time at the mean surface potential
  v     = patch potential deviation in units of kT/q, standard deviation s
  g     = <Gp>/(omega*q*D), D = trap density per area and eV
Result under test: g is the Gaussian convolution of ln(1+x^2)/(2x), x=exp(u).
Its area is pi/2, its mean u is 1, its variance is V = s^2 + 1 + pi^2/4.
The peak falls as 1-kappa*s^2/2 for small s, and for large s follows
sqrt(pi/(8V))*(1+k4/(8V^2)), with k4 = 6+pi^4/8.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

PI = np.pi
DZ = 0.02
Z = np.arange(-450, 451) * DZ                 # standard normal variable
WZ = np.exp(-Z**2 / 2) / np.sqrt(2 * PI) * DZ
DE = 0.2
E = np.arange(-200, 401) * DE                 # (trap energy - Fermi level)/kT
OCC = 1 / (1 + np.exp(E))
K3 = 2.0                                      # cumulants of the curve in u
K4 = 6 + PI**4 / 8
K6 = 120 + PI**6 / 4
NEXT = -(K6 / 48 + K3**2 / 12)                # next peak term is NEXT/V^3


def uniform(u):
    x = np.exp(u)
    return np.log1p(x * x) / (2 * x)


def averaged(u, s):
    return uniform(np.asarray(u)[..., None] - s * Z) @ WZ


def trap_sum(u, s, beta=0.0):
    """Explicit sum over patches and trap energies.
    beta = kT/E0 for a density rising as exp(energy/E0) to the band edge."""
    z, w = Z[::2], 2 * WZ[::2]
    x = np.exp(u - s * z)[:, None] * OCC
    density = np.exp(beta * (s * z[:, None] + E))
    loss = density * OCC * (1 - OCC) * x / (1 + x * x)
    return w @ loss.sum(axis=1) * DE


def peak(curve):
    r = minimize_scalar(lambda u: -curve(u), bounds=(-4, 6),
                        method="bounded", options={"xatol": 1e-9})
    return float(r.x), float(-r.fun)


def full_width(curve):
    up, top = peak(curve)
    half = lambda u: curve(u) - top / 2
    return brentq(half, up, up + 70) - brentq(half, up - 70, up)


def variance(s):
    return s * s + 1 + PI**2 / 4


def peak_law(s):
    V = variance(s)
    return np.sqrt(PI / (8 * V)) * (1 + K4 / (8 * V**2))


def width_law(s):
    V = variance(s)
    corr = (6 - 2 * np.log(2)) * K4 / (24 * V**2)
    return 2 * np.sqrt(2 * np.log(2) * V) * (1 - corr)


# --- one trap: integrate the rate equation in time, project the lagging part
f0, wt, amp = 0.3, 2.0, 1e-3
period = 2 * PI / wt
times = 9 * period + np.arange(400) * period / 400
sol = solve_ivp(lambda t, f: np.exp(amp * np.cos(wt * t)) * (1 - f)
                - (1 - f0) / f0 * f, (0, 10 * period), [f0],
                method="DOP853", t_eval=times, max_step=0.05,
                rtol=1e-10, atol=1e-13)
lag = 2 * np.mean(sol.y[0] * np.sin(wt * times)) / amp
inphase = 2 * np.mean(sol.y[0] * np.cos(wt * times)) / amp
xt = wt * f0
assert abs(lag / (f0 * (1 - f0) * xt / (1 + xt**2)) - 1) < 1e-3
assert abs(inphase / (f0 * (1 - f0) / (1 + xt**2)) - 1) < 1e-3

# --- energy and patch sums against the logarithm and its convolution
for u in (-1.0, 0.7, 3.0):
    assert abs(trap_sum(u, 0.0) - uniform(u)) < 1e-9
    assert abs(trap_sum(u, 2.0) - averaged(u, 2.0)) < 1e-9
    x = np.exp(u)
    cap = np.sum(OCC * (1 - OCC) / (1 + (x * OCC)**2)) * DE
    assert abs(cap - np.arctan(x) / x) < 1e-9

# --- area, cumulants and transform of the averaged curve
du = 0.05
ug = np.arange(-1200, 1601) * du
for s in (0.0, 2.0):
    c = averaged(ug, s)
    area = c.sum() * du
    mean = (ug * c).sum() * du / area
    m2, m3, m4 = [((ug - mean)**n * c).sum() * du / area for n in (2, 3, 4)]
    assert abs(area - PI / 2) < 1e-7 and abs(mean - 1) < 1e-7
    assert abs(m2 - variance(s)) < 1e-6 and abs(m3 - K3) < 1e-5
    assert abs(m4 - 3 * m2**2 - K4) < 1e-4
    for p in (0.3, -0.5):
        lhs = (np.exp(p * ug) * c).sum() * du
        rhs = PI * np.exp(s * s * p * p / 2) / (2 * (1 - p)
                                                * np.cos(PI * p / 2))
        assert abs(lhs / rhs - 1) < 1e-7

# --- one maximum (log-concavity), strict reduction and upper bound
for s in (0.0, 0.5, 2.0, 4.0):
    window = np.arange(-6, 25, du)
    assert np.all(np.diff(np.log(averaged(window, s)), 2) < 0)
scan = np.arange(0, 61) * 0.1
tops = np.array([peak(lambda u: averaged(u, s))[1] for s in scan])
assert np.all(np.diff(tops) < 0)
assert np.all(tops[1:] < np.sqrt(PI / 8) / scan[1:])

# --- uniform peak and small-spread law
u0, g0 = peak(uniform)
x0 = np.exp(u0)
x_root = brentq(lambda x: 2 * x * x / (1 + x * x) - np.log1p(x * x), 1, 4)
assert abs(x0 - x_root) < 1e-6
kappa = np.log1p(x_root**2) - 1
drop = [(1 - peak(lambda u: averaged(u, s))[1] / g0) / s**2
        for s in (0.1, 0.05)]
assert abs(drop[1] - kappa / 2) < 2e-3
assert abs(drop[1] - kappa / 2) < 0.4 * abs(drop[0] - kappa / 2)

# --- large-spread laws: errors must fall with the stated power of V
V10, V20 = variance(10.0), variance(20.0)
err_p, err_w = [], []
for s in (10.0, 20.0):
    up, top = peak(lambda u: averaged(u, s))
    err_p.append(top / peak_law(s) - 1)
    err_w.append(abs(full_width(lambda u: averaged(u, s)) / width_law(s) - 1))
    assert abs(up - (1 - 1 / variance(s))) * variance(s)**2 < 5
order_p = np.log(err_p[1] / err_p[0]) / np.log(V20 / V10)
order_w = np.log(err_w[1] / err_w[0]) / np.log(V20 / V10)
assert abs(order_p + 3) < 0.3 and abs(order_w + 3) < 0.5
# the remainder itself must approach the next term; 5% allows for 1/V terms
next_seen = err_p[1] * V20**3
assert abs(next_seen / NEXT - 1) < 0.05

# at moderate spread the truncated series has a real error: measure it
law_error = peak_law(scan) / tops - 1
worst = int(np.argmax(np.abs(law_error)))
assert abs(law_error[worst]) < 0.02

print("uniform peak: omega*tau0 = %.4f, g = %.4f" % (x0, g0))
print("kappa = %.4f, kappa/2 = %.4f" % (kappa, kappa / 2))
print("kappa/2 from averaged curve, s=0.05: %.4f" % drop[1])
print("1+pi^2/4 = %.4f, k4 = %.3f" % (variance(0), K4))
print("error order in V: peak %.2f, width %.2f" % (order_p, order_w))
print("next peak term times V^3: derived %.3f, seen at s=20 %.3f" % (
    NEXT, next_seen))
print("largest peak-law error, s=0 to 6: %.2f %% at s = %.1f" % (
    100 * law_error[worst], scan[worst]))
print("s | g peak | peak law | peak/uniform | w*tau0 | FWHM decades")
for s in range(5):
    curve = lambda u: averaged(u, float(s))
    up, top = peak(curve)
    assert abs(top / peak_law(s) - 1) < abs(NEXT) / variance(s)**3
    print("%d | %.4f | %.4f | %.4f | %.3f | %.3f" % (
        s, top, peak_law(s), top / g0, np.exp(up),
        full_width(curve) / np.log(10)))

# --- example: n-type 4H-SiC capacitor, rough typical values, cm-based units
q, kB, me, hbar = const.e, const.k, const.m_e, const.hbar
T, T_hot = 300.0, 450.0
VT = kB * T / q
dop, D, depth, cross = 1e16, 3e11, 0.40, 1e-15
tox_nm, spread = 50.0, 0.050
masses, valleys = (0.58, 0.31, 0.33), 3       # last one: along the c axis
eps_s = 9.7 * const.epsilon_0 / 100
eps_ox = 3.9 * const.epsilon_0 / 100
m_dos = np.prod(masses)**(1 / 3)
NC = valleys * 2 * (m_dos * me * kB * T / (2 * PI * hbar**2))**1.5 * 1e-6
speed = np.sqrt(8 * kB * T / (PI * m_dos * me)) * 100
ns = NC * np.exp(-depth / VT)
tau0 = 1 / (cross * speed * ns)
bend = depth - VT * np.log(NC / dop)
w0 = bend / VT
s = spread / VT
Cox = eps_ox / (tox_nm * 1e-7)


def charge(w):
    return np.sqrt(2 * q * eps_s * dop * VT * (np.exp(-w) + w - 1))


def depletion_cap(w):
    return (np.sqrt(q * eps_s * dop / (2 * VT)) * np.abs(1 - np.exp(-w))
            / np.sqrt(np.exp(-w) + w - 1))


slope = (charge(w0 + 1e-4) - charge(w0 - 1e-4)) / (2e-4 * VT)
assert abs(slope / depletion_cap(w0) - 1) < 1e-6

curve = lambda u: averaged(u, s)
up, top = peak(curve)
fw, fw0 = full_width(curve), full_width(uniform)
print("doping %.1e cm^-3, D %.1e /(cm2 eV), T %.0f K" % (dop, D, T))
print("oxide %.0f nm, Ec-EF at surface %.2f eV" % (tox_nm, depth))
print("cross-section %.1e cm2, spread %.0f mV" % (cross, spread * 1e3))
print("kT/q = %.3f mV, s = %.4f, V = %.4f" % (VT * 1e3, s, variance(s)))
print("Nc = %.3e cm^-3, mean speed = %.3e cm/s" % (NC, speed))
print("surface density = %.3e cm^-3, tau0 = %.2f us" % (ns, tau0 * 1e6))
print("band bending = %.1f mV = %.2f kT/q" % (bend * 1e3, w0))
print("q*D = %.2f nF/cm2, Cox = %.2f nF/cm2" % (q * D * 1e9, Cox * 1e9))
print("peak Gp/omega: uniform %.3f, averaged %.3f nF/cm2" % (
    q * D * g0 * 1e9, q * D * top * 1e9))
print("g peak %.4f, law %.4f, ratio to uniform %.4f" % (
    top, peak_law(s), top / g0))
print("small-s law would give ratio %.4f" % (1 - kappa * s * s / 2))
print("peak frequency: uniform %.2f, averaged %.2f kHz" % (
    x0 / (2 * PI * tau0) / 1e3, np.exp(up) / (2 * PI * tau0) / 1e3))
print("omega*tau0 at peak %.3f, law exp(1-1/V) %.3f" % (
    np.exp(up), np.exp(1 - 1 / variance(s))))
print("FWHM in ln(omega): uniform %.3f, averaged %.3f, law %.3f" % (
    fw0, fw, width_law(s)))
print("FWHM in decades: uniform %.3f, averaged %.3f" % (
    fw0 / np.log(10), fw / np.log(10)))
print("rms width in ln(omega): uniform %.3f, averaged %.3f" % (
    np.sqrt(variance(0)), np.sqrt(variance(s))))
print("D read with uniform factor = %.3e /(cm2 eV)" % (D * top / g0))


# --- sizes of neglected effects
def separate_columns(u):
    """Each patch has its own oxide and depletion capacitance; the total is
    then corrected for the oxide as if the interface were uniform."""
    x = np.exp(u - s * Z)
    c = (depletion_cap(w0 - s * Z) + q * D * np.arctan(x) / x
         - 1j * q * D * uniform(u - s * Z))
    total = WZ @ (Cox * c / (Cox + c))
    return -(Cox * total / (Cox - total)).imag / (q * D)


uc, tc = peak(separate_columns)
print("separate columns: peak x %.4f, frequency x %.4f, FWHM x %.4f" % (
    tc / top, np.exp(uc - up), full_width(separate_columns) / fw))

E0 = 0.10
beta = VT / E0
for name, spr, uref, tref, wref in (("uniform", 0.0, u0, g0, fw0),
                                    ("averaged", s, up, top, fw)):
    tilted = lambda u: trap_sum(u, spr, beta)
    ut, tt = peak(tilted)
    print("D rising, E0=%.2f eV, %s: peak x %.3f, freq x %.3f, FWHM x %.3f"
          % (E0, name, tt / tref, np.exp(ut - uref),
             full_width(tilted) / wref))

barrier, m_ox, layer = 2.7 + depth, 0.42, 0.2
decay = 2 * np.sqrt(2 * m_ox * me * barrier * q) / hbar * 1e-9
ygrid = (np.arange(40) + 0.5) / 40 * layer
border = lambda u: np.mean(averaged(u + decay * ygrid, s))
ub, tb = peak(border)
print("tunnelling: barrier %.2f eV, ln(tau) grows %.2f per nm" % (
    barrier, decay))
print("traps over %.1f nm depth: peak x %.4f, freq x %.4f, FWHM x %.4f" % (
    layer, tb / top, np.exp(ub - up), full_width(border) / fw))
print("depth with the same ln(tau) variance as s: %.3f nm" % (
    s * np.sqrt(12) / decay))
s_hot = spread * q / (kB * T_hot)
hot_top = peak(lambda u: averaged(u, s_hot))[1]
print("at %.0f K, same mV spread: s = %.3f, ratio to uniform %.4f" % (
    T_hot, s_hot, hot_top / g0))
print("fraction of area beyond flat band = %.1e" % norm.sf(w0 / s))
print("depletion width = %.1f nm" % (eps_s / depletion_cap(w0) * 1e7))
Ed = 0.10
a = NC / 2 * np.exp(-Ed / VT)
ionised = (-a + np.sqrt(a * a + 4 * a * dop)) / (2 * dop)
print("degeneracy: doping/Nc = %.1e" % (dop / NC))
print("donors %.2f eV deep: ionised fraction in bulk %.3f" % (Ed, ionised))
print("c-axis mass instead of mean mass: speed x %.3f" % (
    np.sqrt(m_dos / masses[2])))
print("oxide field from depletion charge = %.3f MV/cm" % (
    charge(w0) / eps_ox / 1e6))
print("all good")
```

Output:

```
uniform peak: omega*tau0 = 1.9803, g = 0.4024
kappa = 0.5936, kappa/2 = 0.2968
kappa/2 from averaged curve, s=0.05: 0.2963
1+pi^2/4 = 3.4674, k4 = 18.176
error order in V: peak -2.95, width -2.96
next peak term times V^3: derived -7.841, seen at s=20 -7.663
largest peak-law error, s=0 to 6: 1.35 % at s = 1.1
s | g peak | peak law | peak/uniform | w*tau0 | FWHM decades
0 | 0.4024 | 0.4001 | 1.0000 | 1.980 | 1.457
1 | 0.3259 | 0.3302 | 0.8099 | 2.222 | 1.879
2 | 0.2370 | 0.2387 | 0.5890 | 2.426 | 2.661
3 | 0.1797 | 0.1801 | 0.4465 | 2.535 | 3.545
4 | 0.1428 | 0.1429 | 0.3548 | 2.596 | 4.477
doping 1.0e+16 cm^-3, D 3.0e+11 /(cm2 eV), T 300 K
oxide 50 nm, Ec-EF at surface 0.40 eV
cross-section 1.0e-15 cm2, spread 50 mV
kT/q = 25.852 mV, s = 1.9341, V = 7.2081
Nc = 1.834e+19 cm^-3, mean speed = 1.723e+07 cm/s
surface density = 3.497e+12 cm^-3, tau0 = 16.60 us
band bending = 205.7 mV = 7.96 kT/q
q*D = 48.07 nF/cm2, Cox = 69.06 nF/cm2
peak Gp/omega: uniform 19.340, averaged 11.622 nF/cm2
g peak 0.2418, law 0.2436, ratio to uniform 0.6009
small-s law would give ratio -0.1103
peak frequency: uniform 18.99, averaged 23.17 kHz
omega*tau0 at peak 2.416, law exp(1-1/V) 2.366
FWHM in ln(omega): uniform 3.355, averaged 6.000, law 5.897
FWHM in decades: uniform 1.457, averaged 2.606
rms width in ln(omega): uniform 1.862, averaged 2.685
D read with uniform factor = 1.803e+11 /(cm2 eV)
separate columns: peak x 1.0274, frequency x 0.5981, FWHM x 0.9744
D rising, E0=0.10 eV, uniform: peak x 0.996, freq x 1.363, FWHM x 1.127
D rising, E0=0.10 eV, averaged: peak x 1.206, freq x 3.953, FWHM x 1.047
tunnelling: barrier 3.10 eV, ln(tau) grows 11.69 per nm
traps over 0.2 nm depth: peak x 0.9653, freq x 0.3130, FWHM x 1.0384
depth with the same ln(tau) variance as s: 0.573 nm
at 450 K, same mV spread: s = 1.289, ratio to uniform 0.7375
fraction of area beyond flat band = 1.9e-05
depletion width = 138.9 nm
degeneracy: doping/Nc = 5.5e-04
donors 0.10 eV deep: ionised fraction in bulk 0.953
c-axis mass instead of mean mass: speed x 1.087
oxide field from depletion charge = 0.064 MV/cm
all good
```
